# Using a nonrelativistically contracted basis with an X2C Hamiltonian

**Q.** I have switched my calculations to a scalar X2C Hamiltonian and kept my usual contracted basis, whose coefficients come from nonrelativistic atoms. Relativity belongs to the Hamiltonian; the basis is just a set of functions. If the core is described a little badly, that is a constant, and it cancels in anything I care about. What could be wrong with that?

**A.** Two separate claims are hidden there: that the loss is small, and that it is constant. Let us first see what the Hamiltonian asks of the basis. I use atomic units, point nuclei and no spin-orbit coupling. With the rest energy subtracted, the Dirac equation for the large component $\varphi$ and small component $\chi$ is

$$V\varphi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=E\varphi,\qquad c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi+(V-2c^2)\chi=E\chi .$$

Write $\chi=\boldsymbol\sigma\!\cdot\!\mathbf p\,\eta/(2c)$, and multiply the second equation by $\boldsymbol\sigma\!\cdot\!\mathbf p/(2c)$. Since $(\boldsymbol\sigma\!\cdot\!\mathbf p)^2=p^2=2T$, and since dropping spin-orbit coupling replaces $\boldsymbol\sigma\!\cdot\!\mathbf p\,V\boldsymbol\sigma\!\cdot\!\mathbf p$ by $W=\mathbf p\cdot V\mathbf p$, the coefficient vectors $A$ of $\varphi$ and $B$ of $\eta$ obey

$$VA+TB=SAE,\qquad TA+\Big(\frac{W}{4c^2}-T\Big)B=\frac{T}{2c^2}BE,$$

where $S$ is the overlap matrix. For the electronic solutions put $B=XA$. Adding $X^\dagger$ times the second equation to the first gives $LA=\tilde SAE$, with

$$L=V+TX+X^\dagger T+X^\dagger\Big(\frac{W}{4c^2}-T\Big)X,\qquad \tilde S=S+\frac{X^\dagger TX}{2c^2}.$$

To return to the ordinary overlap, set $A=R\psi$ with $R^\dagger\tilde SR=S$. The choice $R=S^{-1/2}M^{-1/2}S^{1/2}$, $M=S^{-1/2}\tilde SS^{-1/2}$, does this, because $R^\dagger\tilde SR=S^{1/2}M^{-1/2}MM^{-1/2}S^{1/2}=S$. Hence

$$h\psi=S\psi E,\qquad h=R^\dagger LR .$$

I build $h$ in the uncontracted primitives and contract it afterwards. So the operator is sound. But its eigenfunctions $\psi$ are not the nonrelativistic ones, and a contracted basis may be unable to form them.

**Q.** Then take the worst case: one electron, and a basis reduced to the single nonrelativistic 1s function. Do I lose the whole relativistic effect?

**A.** No, and it is worth seeing which part survives. Let $h_0$ be the nonrelativistic operator in the same primitives, $h_0\phi_0=E_0\phi_0$, and $h=h_0+\delta h$. The frozen energy is

$$\langle\phi_0|h|\phi_0\rangle=E_0+\langle\phi_0|\delta h|\phi_0\rangle ,$$

which contains the expectation value of the relativistic change. To find what is missing, diagonalize $h$ within the space orthogonal to $\phi_0$, with eigenvectors $|k\rangle$ and eigenvalues $\varepsilon_k$. These are the directions that the contraction removed. Expand the true ground state as $\psi=\phi_0+\sum_kc_k|k\rangle$ and project $h\psi=E\psi$ on $\phi_0$ and on $|k\rangle$:

$$\langle\phi_0|h|\phi_0\rangle+\sum_k\langle\phi_0|h|k\rangle c_k=E,\qquad \langle k|h|\phi_0\rangle+\varepsilon_kc_k=Ec_k .$$

The second equation gives $c_k=-\langle k|h|\phi_0\rangle/(\varepsilon_k-E)$. Inserting this in the first,

$$\langle\phi_0|h|\phi_0\rangle-E=\sum_k\frac{|\langle k|\delta h|\phi_0\rangle|^2}{\varepsilon_k-E}.$$

I could write $\delta h$ in the numerator because $\langle k|h_0|\phi_0\rangle=E_0\langle k|\phi_0\rangle=0$. By the variational principle no $\varepsilon_k$ lies below $E$, and for a nondegenerate ground state that overlaps $\phi_0$ none equals it. The error is therefore positive, and it is quadratic in the coupling to the removed functions. As $c\to\infty$, $\delta h$ and the error vanish.

**Q.** Quadratic in a small correction sounds harmless.

**A.** It is, while the correction is small. These are the 1s levels of one-electron ions:

| $Z$ | relativistic shift / $E_h$ | frozen error / $E_h$ | share lost |
|---|---|---|---|
| 11 | $-0.098$ | 0.009 | 9 % |
| 47 | $-34.5$ | 13.9 | 40 % |
| 79 | $-314.1$ | 195.4 | 62 % |

For $Z=47$, for example, the shift is $-1139.04+1104.50=-34.54\,E_h$, and the frozen function reaches $-1125.15\,E_h$, which leaves $13.89\,E_h$ unrecovered. The sum over removed functions was evaluated separately and agrees with the direct difference.

The missing freedom is visible in the mean radius of the function that the basis has to form. From the nonrelativistic function to the X2C function $\psi$, $\langle r\rangle$ falls from 0.0319 to 0.0301 bohr at $Z=47$, about 6 %, and from 0.0190 to 0.0158 bohr at $Z=79$, about 17 %. (Here $r$ is not transformed along with the Hamiltonian, which exaggerates the physical contraction: the exact Dirac radius, $(2\gamma+1)/(2Z)$ with $\gamma=\sqrt{1-Z^2/c^2}$, falls by about 4 % and 12 %.) One frozen function keeps the larger radius whatever the Hamiltonian says.

**Q.** How fast does the error grow with $Z$?

**A.** Between $Z=29$ and $Z=47$ it rises from 1.2235 to $13.892\,E_h$, so the effective exponent is $\ln(13.892/1.2235)/\ln(47/29)\approx5.0$. A simple estimate would give six: $\delta h\sim Z^4/c^2$, squared and divided by an excitation energy of order $Z^2$. That estimate assumes that momenta of order $Z$ dominate. They do not. Half of the sum over removed functions comes from excitation energies above roughly $0.2$ to $0.5\,c^2$, whatever $Z$ is, so the momenta that matter are of order $c$. The errors follow $\approx0.15\,Z^5/c^3$, with coefficients 0.144, 0.156 and 0.163 for the three rows of the table.

**Q.** A real basis has several contracted s functions and some free outer primitives. Surely they can mix and repair the core.

**A.** Extra functions can only lower the energy, but not necessarily by much. In Hartree-Fock theory the contracted functions span a subspace of the primitive space, so the lowest determinant in it cannot lie below the lowest one in the full space. How far above it lies has to be computed.

I took Na⁺, Cu⁺ and Ag⁺ and contracted their occupied shells plus one valence s and one valence p function. Then I added outer primitives in two ways: a "stiff" set with one for each angular momentum present, and a "free" set with up to four s, four p and three d. With the free set and nonrelativistic coefficients, the X2C energies are too high by 0.011, 2.48 and $31.9\,E_h$ respectively, relative to the same primitives uncontracted. For Ag⁺ the full relativistic shift is $-114.4\,E_h$, so 28 % of it is lost.

**Q.** Perhaps the contraction is simply poor, with any Hamiltonian.

**A.** That can be checked. With the nonrelativistic Hamiltonian the same coefficients give an error of zero to within numerical noise, as they should, since the contracted space contains the occupied orbitals of that ion. The fault is the mismatch between coefficients and Hamiltonian.

It can also be located. If all s primitives are released while p and d stay contracted, the Ag⁺ error drops from 31.9 to $1.9\,E_h$. So 94 % of it came from the restriction on the s functions. What remains is still large on a chemical scale.

**Q.** All right, the total energy is bad. But I never use total energies. Thirty hartree in the core of silver is the same thirty hartree at every bond length.

**A.** Now we are at your second claim, and it needs a derivative. Let $E_u(r)$ be the uncontracted curve with minimum $r_u$ and force constant $k=E_u''(r_u)$, and let $\varepsilon(r)$ be the contraction error. The contracted curve has its minimum at $r_u+\delta r$, where

$$0=E_u'(r_u+\delta r)+\varepsilon'(r_u+\delta r)\approx k\,\delta r+\varepsilon'(r_u).$$

I used $E_u'(r_u)=0$ and dropped terms in $\delta r^2$ and $\varepsilon''\delta r$. Thus

$$\delta r\approx-\frac{\varepsilon'(r_u)}{k}.$$

You are right that a constant drops out, however large. But a tiny fraction of thirty hartree can matter if it varies.

**Q.** And does it vary?

**A.** For AgH with the free set, the error falls by $0.854\,\mathrm{m}E_h$ as the distance goes from 1.62 to 1.78 Å. That is less than three parts in $10^5$ of the error itself, so your cancellation is very good. Yet the slope is $-0.000854/0.16=-0.00534\,E_h$/Å, and with $k=0.344\,E_h$/Å$^2$,

$$\delta r\approx\frac{0.00534}{0.344}\approx0.016\ \text{Å}.$$

The minima of the two curves also differ by 0.016 Å. The sign follows from the slope: the error is smaller at longer distance, so the bond comes out too long.

The natural yardstick is the relativistic shortening in the same primitives, from 1.780 to 1.703 Å, or about 0.08 Å. (All bond lengths are minima of a parabola in $1/r$ through three points 0.08 Å apart; the nonrelativistic minimum lies at the end of that range, so its last digit is uncertain.) In this primitive set the mismatched basis loses about a fifth of the effect for which you switched Hamiltonians. That number is not converged: with a denser s set (22 primitives, ratio 2.4, five of them free) the energy error is still $32.3\,E_h$, but it changes by only $0.014\,\mathrm{m}E_h$ over the same range, the shift drops to 0.0003 Å, and the uncontracted length moves to 1.696 Å. The slope can matter, and whether it does depends on details of the basis.

**Q.** That was the free set. My basis is closer to the stiff one.

**A.** Then it is worse, but two errors must be kept apart:

| AgH, contraction | bond length / Å | shift / Å |
|---|---|---|
| X2C, free | 1.703 | 0.000 |
| nonrelativistic, free | 1.719 | 0.016 |
| X2C, stiff | 1.710 | 0.007 |
| nonrelativistic, stiff | 1.749 | 0.046 |

Shifts are relative to the uncontracted X2C result. The stiff set costs 0.007 Å even with the right coefficients, because its valence part is too rigid. The wrong coefficients add $1.749-1.710=0.039$ Å, half of the relativistic shortening.

Notice also that the total-energy errors of the two nonrelativistic sets are similar, 31.9 and $33.8\,E_h$, while their bond-length errors differ by nearly a factor of three. The size of the energy error does not tell you the error in the geometry.

**Q.** Why should a core error know about the bond at all?

**A.** A plausible reading is that the valence s orbital has an inner part near the nucleus, built from the same rigid functions, and that its weight changes as the bond forms. That is a conjecture. What the calculation establishes is the slope of the error and its consequence for this primitive set.

The energy of separation into ions is affected too. Consider separating AgH at 1.70 Å into Ag⁺ and H⁻. Hydrogen is uncontracted, so its ion brings no contraction error. With the free set the error is $31.8803\,E_h$ in the molecule and $31.8773\,E_h$ in Ag⁺. The separation energy is therefore too small by about $3\,\mathrm{m}E_h$ (with the denser s set the difference is only about $-0.25\,\mathrm{m}E_h$); with the stiff set the same subtraction gives about $13\,\mathrm{m}E_h$. About $2\,\mathrm{m}E_h$ of that appears even with X2C coefficients, which are exact for the ion but leave an error of $0.0020\,E_h$ in the molecule. Do not read these numbers as errors of the usual bond energy, which refers to neutral atoms: neutral silver has an occupied 5s orbital, and its contraction error (spin-unrestricted) exceeds that of Ag⁺ by about $3\,\mathrm{m}E_h$ with the free set and about $10\,\mathrm{m}E_h$ with the stiff one. In the ratio-3 primitives this cancels much of the molecular error, but with the denser s set and the free contraction, where the molecule and Ag⁺ have nearly the same error, it makes the energy of separation into neutral atoms too large by about $3\,\mathrm{m}E_h$. The errors in the ionization energy change by less than $0.5\,\mathrm{m}E_h$ when the primitives are made denser, and they show most cleanly that the core error is not a constant.

**Q.** My earlier work was on sodium compounds, and I saw no trouble.

**A.** NaH agrees with you. The free nonrelativistic contraction raises its energy by $0.011\,E_h$, but the bond length moves by far less than 0.001 Å. Even the stiff set shifts it by only about 0.0005 Å. The relativistic shortening itself is just 0.0015 Å there, so the stiff shift is about a third of it in size; the agreement holds because both are tiny in absolute terms.

So, for the bond length, the belief works for this third-row hydride and can fail for this fifth-row one: it failed with both contractions of the ratio-3 primitives, but held for the free contraction of the denser s set. I have no bond length for the fourth row, where Cu⁺ already shows an energy error of $2.5\,E_h$, and two hydrides do not fix a general boundary.

**Q.** What should I do, then? Uncontract everything?

**A.** That removes the contraction error, at the price of a larger basis. The cheaper cure is to take the coefficients from an atomic calculation with the Hamiltonian you will use. In AgH the free X2C contraction has the same number of functions as the nonrelativistic one, but its energy error is about $10^{-5}\,E_h$ instead of $31.9\,E_h$, and its bond length agrees with the uncontracted one to well within 0.001 Å.

If you must judge an existing basis, compute a few distances with it and with its primitives uncontracted, and look at how the difference changes along the bond.

**Q.** Does this carry over to Douglas-Kroll?

**A.** The argument does. The elimination of the removed functions used a Hermitian $h$ and its ground state, not the way $h$ was constructed. The numbers here are for X2C, and I would not transfer their digits.

They also belong to small primitive sets, with exponents spaced by a factor of three on the metal atoms of the closed-shell ions and hydrides (3.5 for the hydrogen s functions, 2.3 for the one-electron ions), in Hartree-Fock theory without correlation or spin-orbit coupling, and with the electron repulsion left in its ordinary, untransformed form. They measure what contraction does within that model and are not predictions of measured bond lengths. In larger primitive sets the Ag⁺ shift moves by up to $0.8\,E_h$ and its contraction error by about $0.4\,E_h$, while the shares of 28 % and 94 % stay; the stiff-set bond lengths were computed in one primitive set only. The remaining values are in the numerical output.

## Calculated quantities

```
One-electron ions, 1s level
Z=11: E nonrel -60.500, Dirac -60.598, X2C -60.598, frozen -60.589 Eh
   frozen error 0.0090 Eh, from coupling sum 0.0090 Eh; <r> nonrel 0.13636, X2C 0.13593 bohr
Z=29: E nonrel -420.500, Dirac -425.316, X2C -425.316, frozen -424.093 Eh
   frozen error 1.2235 Eh, from coupling sum 1.2235 Eh; <r> nonrel 0.05172, X2C 0.05057 bohr
Z=47: E nonrel -1104.500, Dirac -1139.045, X2C -1139.044, frozen -1125.152 Eh
   frozen error 13.8924 Eh, from coupling sum 13.8924 Eh; <r> nonrel 0.03191, X2C 0.03005 bohr
Z=79: E nonrel -3120.499, Dirac -3434.587, X2C -3434.580, frozen -3239.195 Eh
   frozen error 195.3850 Eh, from coupling sum 195.3850 Eh; <r> nonrel 0.01899, X2C 0.01580 bohr
Closed-shell ions, Hartree-Fock (primitive ratio 3)
Na+: E nonrel -161.6609, X2C -161.8684, shift -0.2075 Eh
   nonrel contraction, nonrel Hamiltonian: error -1.3e-11 Eh
   nonrel contraction, X2C: error stiff 0.01507, free valence 0.01061, all s free 0.00004 Eh
   part of relativistic shift kept (free valence): 94.89 %
Cu+: E nonrel -1638.3950, X2C -1652.5261, shift -14.1312 Eh
   nonrel contraction, nonrel Hamiltonian: error -2.5e-12 Eh
   nonrel contraction, X2C: error stiff 2.68009, free valence 2.47931, all s free 0.05805 Eh
   part of relativistic shift kept (free valence): 82.46 %
Ag+: E nonrel -5195.4594, X2C -5309.8596, shift -114.4002 Eh
   nonrel contraction, nonrel Hamiltonian: error -6.3e-11 Eh
   nonrel contraction, X2C: error stiff 33.82819, free valence 31.87734, all s free 1.91338 Eh
   part of relativistic shift kept (free valence): 72.14 %
NaH, distances 1.84, 1.92, 2.00 angstrom
   bond length uncontracted: nonrel 1.9164, X2C 1.9149 angstrom
   X2C contraction, free: error 0.00000 Eh, change along bond 0.0008 mEh
      bond length 1.9149, shift -0.00003 angstrom
   nonrel contraction, free: error 0.01062 Eh, change along bond 0.0002 mEh
      bond length 1.9149, shift -0.00001 angstrom
   X2C contraction, stiff: error 0.00182 Eh, change along bond 0.0019 mEh
      bond length 1.9147, shift -0.00016 angstrom
   nonrel contraction, stiff: error 0.01686 Eh, change along bond 0.0115 mEh
      bond length 1.9144, shift -0.00051 angstrom
   force constant 0.1774 Eh/angstrom^2; shift from slope -0.00001 angstrom
AgH, distances 1.62, 1.70, 1.78 angstrom
   bond length uncontracted: nonrel 1.7802, X2C 1.7027 angstrom
   X2C contraction, free: error 0.00001 Eh, change along bond -0.0005 mEh
      bond length 1.7027, shift +0.00001 angstrom
   nonrel contraction, free: error 31.88028 Eh, change along bond -0.8544 mEh
      bond length 1.7187, shift +0.01607 angstrom
   X2C contraction, stiff: error 0.00202 Eh, change along bond -0.3965 mEh
      bond length 1.7100, shift +0.00738 angstrom
   nonrel contraction, stiff: error 33.84136 Eh, change along bond -2.4649 mEh
      bond length 1.7491, shift +0.04645 angstrom
   force constant 0.3437 Eh/angstrom^2; shift from slope +0.01554 angstrom
Nonrel minus X2C contraction, free valence: NaH +0.00002, AgH +0.01606 angstrom
```
